\section*{Non-Quasi-Static Input Resistance of a Saturated Long-Channel Field-Effect Transistor}

\section{What the gate branch must contain}

A small-signal model of a radio-frequency transistor needs a decision about its gate branch: is a capacitor enough, or must a resistor stand in series with it? With a capacitor alone, the intrinsic gate absorbs no average power. If feedback from the output is negligible, the input power in a calculation of power gain then comes entirely from whatever parasitic resistance has been added. The same decision governs the reading of a measured input resistance, since a part belonging to the channel cannot be removed by thickening the gate metal.

For a long channel of constant mobility in ideal saturation, the channel part is fixed by the transconductance $g_m$. With source and drain at ac ground and time dependence $e^{j\omega t}$, the gate input impedance is
\begin{equation}
Z=\frac{1}{j\omega C_{gs}}+\frac{1}{5g_m}+O(\omega),
\label{eq:claim}
\end{equation}
where $C_{gs}$ is the gate-source capacitance. This is a low-frequency expansion; the two-element circuit reproduces its first two terms.

\section{Channel equation and steady state}

Let $x$ run from the source at $0$ to the drain at $L$. The gate has width $W$ and capacitance per area $C$, and the electrons have constant mobility $\mu$. With gate voltage $V_g$, threshold $V_T$ and channel potential $V(x,t)$, the local overdrive is $u=V_g-V_T-V$. In the gradual-channel approximation the magnitude of mobile charge per length is $WCu$. This requires a gate much longer than the barrier thickness and neglects fringing fields.

Let $J$ be the rate at which this charge magnitude moves towards the drain. Electrons drift towards higher potential, and $V_g$ does not depend on $x$, so $V_x=-u_x$ and
\begin{equation}
J=\mu WCu\,V_x=-\mu WCu\,u_x .
\label{eq:flux}
\end{equation}
Diffusion and velocity saturation are left out. Charge conservation, $WCu_t=-J_x$, gives
\begin{equation}
u_t=\mu(uu_x)_x=\frac{\mu}{2}(u^2)_{xx}.
\label{eq:continuity}
\end{equation}

The source overdrive is $U_0$ in the steady state. Ideal saturation means that $u(L,t)=0$ at all times, whatever the drain voltage. For $u_t=0$, Eq.~\eqref{eq:continuity} makes $u^2$ linear in $x$. With the scaled distance from the drain, $y=1-x/L$, the boundary values give
\begin{equation}
u_0=U_0\sqrt y .
\label{eq:dc}
\end{equation}
Since $\partial_x=-L^{-1}\partial_y$, Eq.~\eqref{eq:flux} gives the dc current
\begin{equation}
I=\frac{\mu WC}{2L}\frac{d u_0^2}{dy}=\frac{\mu WCU_0^2}{2L},
\qquad
g_m=\frac{dI}{dU_0}=\frac{\mu WCU_0}{L}.
\label{eq:gm}
\end{equation}

\section{Linearized equation and its solution}

Apply a small gate voltage of complex amplitude $v$ and write the overdrive as $u_0$ plus a part of amplitude $u_1$. The first-order part of $u^2/2$ is $w=u_0u_1$. Equation~\eqref{eq:continuity} becomes
\begin{equation}
j\omega\frac{w}{u_0}=\frac{\mu}{L^2}w_{yy}.
\end{equation}
Inserting Eq.~\eqref{eq:dc} and defining
\begin{equation}
\tau=\frac{L^2}{\mu U_0},\qquad p=j\omega\tau,
\label{eq:tau}
\end{equation}
we obtain
\begin{equation}
w_{yy}=\frac{p}{\sqrt y}\,w,\qquad w(0)=0,\qquad w(1)=U_0v.
\label{eq:linear}
\end{equation}
The first boundary condition expresses pinch-off. The second holds because the source potential does not vary, so that $u_1=v$ there.

Let $N(y)$ solve the same differential equation with $N(0)=0$ and $N'(0)=1$. Then $w=U_0vN(y)/N(1)$. Linearization needs a small $u_1/u_0$ even at the drain, where $u_0$ vanishes. The ratio is
\begin{equation}
\frac{u_1}{u_0}=\frac{w}{u_0^2}=\frac{v}{U_0}\frac{N(y)}{yN(1)},
\end{equation}
which stays finite because $N(y)/y\to1$ as $y\to0$. A small $v/U_0$ therefore suffices at low frequency.

To construct $N$, start from $N_0=y$ and integrate $N_k''=p\,y^{-1/2}N_{k-1}$ twice, with zero value and slope at $y=0$:
\begin{align}
N_1''&=p\,y^{1/2}, & N_1'&=\tfrac23p\,y^{3/2}, & N_1&=\tfrac4{15}p\,y^{5/2},\nonumber\\
N_2''&=\tfrac4{15}p^2y^2, & N_2'&=\tfrac4{45}p^2y^3, & N_2&=\tfrac1{45}p^2y^4,\nonumber\\
N_3''&=\tfrac1{45}p^3y^{7/2}, & N_3'&=\tfrac2{405}p^3y^{9/2}, & N_3&=\tfrac4{4455}p^3y^{11/2}.
\label{eq:iterations}
\end{align}
In general $N_k=n_ky^{1+3k/2}$, and two integrations give
\begin{equation}
n_k=\frac{p\,n_{k-1}}{(1+3k/2)(3k/2)}
=\frac{4p/9}{k(k+2/3)}\,n_{k-1},\qquad n_0=1.
\label{eq:recurrence}
\end{equation}
The ratio of successive coefficients tends to zero, so the series converges for every finite $p$. Comparison with the power series of the modified Bessel function $I_{2/3}$ identifies the sum:
\begin{equation}
N(y)=\Gamma\!\left(\tfrac53\right)\left(\frac{2\sqrt p}{3}\right)^{-2/3}
\sqrt y\,I_{2/3}\!\left(\tfrac43\sqrt p\,y^{3/4}\right).
\label{eq:bessel}
\end{equation}

\section{Terminal currents and input impedance}

The first-order part of Eq.~\eqref{eq:flux} is
\begin{equation}
J_1=-\mu WC\,w_x=\frac{\mu WC}{L}w_y=g_mv\frac{N'(y)}{N(1)}.
\end{equation}
Because electrons carry negative charge, conventional current enters at the drain and leaves at the source. Their amplitudes are
\begin{equation}
i_d=\frac{g_mv}{N(1)},\qquad i_s=g_mv\frac{N'(1)}{N(1)}.
\label{eq:terminals}
\end{equation}
The current into the gate supplies the difference, $i_g=i_s-i_d$, which is also the rate of change of the stored charge. Hence
\begin{equation}
g_mZ=\frac{g_mv}{i_g}=\frac{N(1)}{N'(1)-1}.
\label{eq:impedance}
\end{equation}
Equations~\eqref{eq:iterations} give
\begin{align}
N(1)&=1+\tfrac4{15}p+\tfrac1{45}p^2+\cdots,\\
N'(1)-1&=\tfrac23p\left(1+\tfrac2{15}p+\tfrac1{135}p^2+\cdots\right).
\label{eq:slope}
\end{align}
The reciprocal of the last bracket is
\begin{equation}
1-\tfrac2{15}p+\left(\tfrac4{225}-\tfrac1{135}\right)p^2+\cdots .
\end{equation}
In its product with $N(1)$, the coefficient of $p$ is $4/15-2/15=2/15$. That of $p^2$ is
\begin{equation}
\frac1{45}-\frac8{225}+\frac4{225}-\frac1{135}
=\frac{15-24+12-5}{675}=-\frac2{675}.
\end{equation}
Multiplication by $3/(2p)$ yields
\begin{equation}
g_mZ=\frac{3}{2p}+\frac15-\frac{p}{225}+\frac{p^2}{8250}+\cdots,
\label{eq:expansion}
\end{equation}
where the last coefficient needs one more order. Integrating $N_4''=\tfrac4{4455}p^4y^5$ gives $N_4'(1)=2p^4/13365$, which adds $p^3/4455$ to the bracket in Eq.~\eqref{eq:slope}, while $N_3$ adds $4p^3/4455$ to $N(1)$. The coefficient of $p^3$ in the quotient is then
\begin{equation}
\frac4{4455}-\frac1{4455}+\frac2{15}\,\frac2{675}-\frac1{135}\,\frac2{15}=\frac1{12375},
\end{equation}
and $3/2$ times this is $1/8250$. The first term of Eq.~\eqref{eq:expansion} identifies
\begin{equation}
C_{gs}=\frac23g_m\tau=\frac23WLC,
\label{eq:cgs}
\end{equation}
and the second is the resistance in Eq.~\eqref{eq:claim}. Since $p$ is imaginary and the coefficients are real, odd powers are reactive and even powers resistive. The resistance is therefore first corrected at order $\omega^2$:
\begin{equation}
g_m\,\mathrm{Re}\,Z=\frac15-\frac{(\omega\tau)^2}{8250}+O(\omega^4).
\label{eq:real}
\end{equation}

The origin of the resistance is a lag in the stored charge. Expanding $i_g$ instead of $Z$ gives
\begin{equation}
i_g=j\omega C_{gs}v\left(1-\frac{2}{15}j\omega\tau+\cdots\right).
\label{eq:lag}
\end{equation}
The charge thus follows the gate voltage with a leading delay $2\tau/15$. A series resistor and capacitor have delay $RC_{gs}$, so $R=(2\tau/15)/(2g_m\tau/3)=1/(5g_m)$. A quasi-static charge follows $v$ without delay and gives no such resistance. The drain current has a different delay: $1/N(1)=1-4p/15+\cdots$ gives $4\tau/15$.

At $\omega=g_m/C_{gs}$, Eq.~\eqref{eq:cgs} gives $\omega\tau=3/2$. The resistance is then one fifth of the magnitude of the capacitor's reactance, and the leading correction in Eq.~\eqref{eq:real} lowers it by 0.14 percent. Within this ideal model the first two terms are thus useful well beyond the range where the resistance is negligible.

A numerical solution tests the derivation from an earlier point. The nonlinear current law was discretized with 2000 cells and linearized numerically, and the gate current was found from the stored charge. At $\omega\tau=0.02$ it gave $g_mR=0.200000$, $C_{gs}/(WLC)=0.666661$ and a drain delay of $0.266666\,\tau$. At $\omega\tau=0.1$, 1 and 5 its impedance agreed with the Bessel solution to better than one part in $10^4$.

\section{When the coefficient changes}

\subsection{Zero drain bias}

The factor $1/5$ belongs to saturation. At zero drain bias the steady overdrive is $U_0$ everywhere, and both channel ends are at ac ground. Equation~\eqref{eq:continuity} then linearizes to $u_{1,yy}=pu_1$ with $u_1=v$ at both ends, so
\begin{equation}
u_1=v\,\frac{\cosh[\sqrt p\,(y-1/2)]}{\cosh(\sqrt p/2)},\qquad
\int_0^1u_1\,dy=v\,\frac{\tanh(\sqrt p/2)}{\sqrt p/2}
=v\left(1-\frac p{12}+\cdots\right).
\end{equation}
The capacitance is now $WLC$ and the charge delay $\tau/12$. Their quotient is
\begin{equation}
R=\frac{\tau}{12WLC}=\frac{1}{12g_0},\qquad g_0=\frac{\mu WCU_0}{L}.
\end{equation}
Here $g_0$ is the channel conductance, equal to the saturated $g_m$ at the same overdrive. At fixed $U_0$, leaving saturation for zero drain bias lowers the resistance to $5/12$ of its saturated value.

\subsection{Mobility that depends on density}

Suppose that $\mu=\mu_s(u/U_0)^a$, with $a\ge0$ and $\mu_s$ the mobility at the source. As a local material law it has a fixed ratio $\mu_s/U_0^a$. Now $J\propto(u^{2+a})_y$, so the steady state is $u_0=U_0y^{1/(2+a)}$ with current $\mu_sWCU_0^2/[(2+a)L]$. Differentiation at fixed $\mu_s/U_0^a$ gives $g_m=\mu_sWCU_0/L$.

Set $w=(u_0/U_0)^au_0u_1$ and $k=(1+a)/(2+a)$. Then $u_1=w/(U_0y^k)$, and with $\tau=L^2/(\mu_sU_0)$ the linearized equation is $w_{yy}=p\,y^{-k}w$. Two iterations give
\begin{align}
N(1)&=1+\frac{p}{(2-k)(3-k)}+\cdots,\\
N'(1)-1&=\frac{p}{2-k}\left[1+\frac{p}{2(2-k)(3-k)}+\cdots\right].
\end{align}
Therefore
\begin{equation}
\frac{i_g}{g_mv}=\frac{p}{2-k}\left[1-\frac{p}{2(2-k)(3-k)}+\cdots\right].
\end{equation}
The capacitance is $g_m\tau/(2-k)$. Dividing the charge delay by it gives
\begin{equation}
g_mR=\frac1{2(3-k)}=\frac{2+a}{2(5+2a)}.
\label{eq:power}
\end{equation}
This returns $1/5$ at $a=0$ and rises towards $1/4$ for large $a$. The discretized channel agreed with Eq.~\eqref{eq:power} within $2\times10^{-4}$ for $a=0.3$ and $a=1$.

\subsection{Source resistance and parallel capacitance}

A resistance $R_s$ outside the channel at the source carries $i_g+i_d$. In ideal saturation the changed drain-source voltage has no further effect, so the input impedance gains $R_s(1+i_d/i_g)$. From Eqs.~\eqref{eq:terminals} and \eqref{eq:slope},
\begin{equation}
\frac{i_d}{i_g}=\frac1{N'(1)-1}=\frac3{2p}-\frac15+O(p),
\end{equation}
and hence
\begin{equation}
Z_{\rm in}=\frac{1+g_mR_s}{j\omega C_{gs}}+\frac1{5g_m}+\frac45R_s+O(\omega).
\label{eq:rs}
\end{equation}
The drain current lags the gate charge by $4\tau/15-2\tau/15=2\tau/15$. Multiplied by $g_m/C_{gs}=3/(2\tau)$, this lag removes one fifth of the added resistance. The numerical channel gave the factor $0.800000$ at $\omega\tau=0.02$. The apparent series capacitance becomes $C_{gs}/(1+g_mR_s)$.

A capacitance $C_p$ directly across the gate and source, with $R_s=0$, leaves the conductance $\omega^2C_{gs}^2/(5g_m)$ unchanged at leading order, but raises the susceptance to $\omega(C_{gs}+C_p)$. The measured series resistance is then $[C_{gs}/(C_{gs}+C_p)]^2/(5g_m)$, so fringing capacitance must be removed before the channel value is read.

\section{A long-gate gallium nitride transistor}

Take an AlGaN/GaN transistor with $L=20\,\mu$m, $W=100\,\mu$m, a 20 nm barrier of relative permittivity 9, mobility 1500 cm$^2$/Vs and overdrive 2 V. The drain-source voltage is 4 V, above the 2 V needed for saturation. The barrier gives $C=0.3984\,\mu$F/cm$^2=3.984\times10^{-3}$ F/m$^2$. Thus
\begin{align}
g_m&=\frac{0.15\times10^{-4}\times3.984\times10^{-3}\times2}{20\times10^{-6}}\,{\rm S}=5.98\,{\rm mS},\\
C_{gs}&=\tfrac23(10^{-4})(20\times10^{-6})(3.984\times10^{-3})\,{\rm F}=5.31\,{\rm pF},\\
R&=\frac1{5g_m}=33.5\,\Omega.
\end{align}
The time scale is $\tau=1.33$ ns and $g_m/(2\pi C_{gs})=179$ MHz. At 20 MHz, $\omega\tau=0.168$. The full Bessel solution gives a resistance of 33.46 $\Omega$ and a reactance of $-1498.05\,\Omega$, against $-1497.93\,\Omega$ for the capacitor alone. The difference of about $-0.12\,\Omega$ is the term $-p/225$ in Eq.~\eqref{eq:expansion}.

The mobility and barrier are roughly typical of this material system; the chosen overdrive sets the source density to $5.0\times10^{12}$ cm$^{-2}$. The gate length is not typical of its radio-frequency amplifiers, whose gates are usually well below $1\,\mu$m; it suits a transistor made for studying the channel. The assumption that short gates break first is constant mobility. With velocity $\mu E/(1+\mu E/v_{\rm sat})$ in a field $E$ and a rough $v_{\rm sat}=1.5\times10^7$ cm/s, its strength is measured by $\beta=\mu U_0/(Lv_{\rm sat})$, here 0.10. Solving the channel with this law and outflow at $v_{\rm sat}$ lowers $g_m$ by 13 percent and raises $R$ to 38.4 $\Omega$, while $g_mR=0.1998$. For this case the actual transconductance, inserted in $1/(5g_m)$, absorbs nearly the whole change. The size of the drop depends on the assumed law: with $\mu E/\sqrt{1+(\mu E/v_{\rm sat})^2}$, $g_m$ falls by only 2 percent and $g_mR=0.2003$. At $L=0.2\,\mu$m and otherwise equal inputs, $\beta$ would be 10. The same velocity law then gives $g_mR=0.18$, with $g_m$ at only 8 percent of its constant-mobility value. The square-root law gives $g_mR=0.14$ instead, so at large $\beta$ the factor depends on the shape of the velocity curve. Neither value establishes the factor for a real gate of that length, where fringing fields and velocity overshoot, both left out here, can matter.

Access resistance is the next large effect. A rough contact resistance of 0.5 $\Omega$\,mm and 1 $\mu$m of access region at 400 $\Omega$ per square give $R_s=9.0\,\Omega$. At fixed intrinsic overdrive, Eq.~\eqref{eq:rs} adds 7.2 $\Omega$, or 22 percent of the ideal channel value. Gate metal of 0.05 $\Omega$ per square has an end-to-end resistance of 0.25 $\Omega$, so thicker metal would hardly change this device's input resistance.

Several further effects remain; all but the depth of the electron layer are smaller here. An assumed mobility exponent $a=0.3$ changes $g_mR$ to 0.205. The ratio of $C$ to the quantum capacitance of one parabolic subband, with a rough mass of 0.20 electron masses, is 0.030; placing the two in series lowers the effective $C$, and raises $R$ at fixed overdrive, by about 3 percent. The finite depth of the electron layer matters more: the electrons lie on average about 3 nm from the barrier at the source density, and a rough one-subband estimate of this depth and the quantum capacitance together lowers $C$ by 10 to 13 percent (differential and secant values) for an impenetrable barrier, and by 7 to 10 percent if the wavefunction enters a 0.4 eV barrier. For the impenetrable barrier $R$ at fixed overdrive rises by about 15 percent, as much as through velocity saturation, while $g_mR$ stays within 0.001 of $1/5$. The resistances quoted here for fixed overdrive do not include that correction. The quantum-capacitance ratio also sizes the neglected diffusion at the source, where the Fermi energy of the electrons, about $0.030\times2$ eV $=0.06$ eV for one subband, or nearer 0.045 eV at 300 K when higher subbands take roughly a sixth of the electrons, exceeds the thermal energy. The thermal voltage is 1.3 percent of the overdrive; close to pinch-off, where $u$ itself falls to the thermal voltage, drift alone is not adequate locally, although adding diffusion to the channel equation leaves $g_mR$ at 0.200 for this device. An assumed gate leakage of 10 nA, divided by the thermal voltage, gives a conductance scale of 0.39 $\mu$S, against 14.9 $\mu$S from the channel at 20 MHz. The channel conductance falls as $\omega^2$, so a fixed leakage conductance matters more at lower frequency.

Dropping the 2 V beyond saturation across one barrier thickness gives a field scale of 1.0 MV/cm, below the roughly 3 MV/cm breakdown field of GaN. This is an estimate at 4 V, not a field solution, and says nothing about operation at tens of volts. Treating the gate area as a heated disc on a thick substrate of conductivity 350 W/(m\,K) gives a rise of 0.7 K, without the GaN layer and its interfaces. Half the power is released near the drain edge; placing it in a strip one barrier thickness wide raises the peak to about 1.5 K on the same substrate. Ambient temperature matters far more: if mobility falls as $T^{-1.8}$, a rough exponent, operation at 423 K with overdrive and capacitance held fixed raises the ideal $R$ to 62 $\Omega$. A resistance extracted at room temperature should therefore not be carried unchanged into a hot device model. The numerical output below lists the inputs and main results for the $20\,\mu$m device.

\section*{Computed values}
\begin{verbatim}
gate length = 20.0 um; width = 100.0 um
barrier thickness = 20.0 nm
relative permittivity = 9.0
mobility = 1500 cm2/Vs
source overdrive = 2.00 V
drain-source voltage = 4.00 V
temperature = 300 K
gate capacitance per area = 0.3984 uF/cm2
source sheet density = 4.974e+12 cm^-2
dc drain current = 5.977 mA
transconductance gm = 5.977 mS
gate-source capacitance = 5.313 pF
input resistance 1/(5 gm) = 33.46 ohm
time scale tau = 1.3333 ns
drain-current delay 4 tau/15 = 0.3556 ns
gm/(2 pi Cgs) = 179.0 MHz
example frequency = 20.0 MHz
omega tau = 0.1676 (no unit)
full input resistance = 33.4634 ohm
full input reactance = -1498.050 ohm
capacitor reactance = -1497.925 ohm
coefficients of gm Z, powers p^-1 to p^2 = 3/2, 1/5, -1/225, 1/8250 (no unit)
finite-volume gm R = 0.200000 (no unit)
finite-volume Cgs/(W L C) = 0.666661 (no unit)
finite-volume delay/tau = 0.266666 (no unit)
finite-volume Rs factor = 0.800000 (no unit)
rough saturation velocity = 1.50e+07 cm/s
velocity parameter beta = 0.1000 (no unit)
velocity-limited gm / ideal gm = 0.8713 (no unit)
velocity-limited R = 38.37 ohm
velocity-limited gm R = 0.1998 (no unit)
assumed mobility power a = 0.30 (no unit)
gm R for that mobility = 0.2054 (no unit)
rough contact resistance = 0.50 ohm mm
rough access sheet resistance = 400 ohm/square
access length = 1.0 um
source access resistance Rs = 9.00 ohm
its input contribution 4Rs/5 = 7.20 ohm
rough gate-metal sheet resistance = 0.050 ohm/square
gate-metal end-to-end resistance = 0.250 ohm
rough electron mass = 0.20 electron masses
C/quantum capacitance = 0.0298 (no unit)
thermal voltage/overdrive = 0.0129 (no unit)
barrier/gate length = 0.0010 (no unit)
assumed gate leakage = 10.0 nA
leakage conductance scale = 0.387 uS
channel input conductance = 14.904 uS
drain-edge field scale = 1.00 MV/cm
rough substrate heat conductivity = 350 W/(m K)
self-heating scale = 0.68 K
hot operation temperature = 423 K
rough mobility temperature exponent = 1.8 (no unit)
hot input resistance = 62.11 ohm
\end{verbatim}
